# Reactivating passivated boron in silicon: release with and without retrapping

A hydrogen atom bound next to a boron acceptor in silicon makes the acceptor inactive. Heating frees the hydrogen. What happens next depends on the bias: under reverse bias the field carries the hydrogen off, while at zero bias it can be trapped again. This guide derives both decay laws twice. At each **Predict** line, stop and write down your answer before reading on.

## Conventions

All concentrations are uniform and count particles per volume.

- $N_0$: all boron, active or passivated.
- $R=[\mathrm{BH}]$: passivated boron, with $\theta=R/N_0$ and starting value $R_0=\theta_0N_0$.
- $A=N_0-R$: active boron.
- $F$: free hydrogen, with diffusivity $D$.
- $\nu$: release probability per time of one pair.
- $k_c$: capture coefficient, so that captures per volume and time are $k_cAF$.
- $k_2$: coefficient of H₂ formation, so that molecules formed per volume and time are $k_2F^2$. Each molecule removes two hydrogen atoms.

The binding energy $E_b>0$ is the energy needed to take hydrogen from boron to a distant rest site. The migration barrier is $E_m$, so $D=D_0e^{-E_m/k_BT}$. Molecules, once formed, stay intact and do not react with boron.

Two situations are compared:

1. **Sweep-out (reverse bias).** Every freed hydrogen leaves the region before it meets a boron atom, so $F=0$.
2. **Neutral material (zero bias).** No field acts and no hydrogen leaves the region. Hydrogen is lost through H₂ formation alone.

## Route 1: rate equations

### Step 1. Write the balances

**Predict:** which terms change $R$, and which change the total hydrogen $R+F$?

Release and capture change $R$. They cancel in the sum, where the molecular loss remains:

$$\frac{dR}{dt}=-\nu R+k_cAF,\qquad \frac{d(R+F)}{dt}=-2k_2F^2 .$$

### Step 2. Sweep-out

Set $F=0$ in the first equation. Then $dR/dt=-\nu R$, and

$$\boxed{R=R_0e^{-\nu t}}\qquad\text{(reverse bias)}.$$

### Step 3. Free hydrogen at zero bias

**Predict:** if release and recapture are both fast compared with the molecular loss, what fixes $F$?

First leave out the loss and hold $H=R+F$ fixed. Then

$$\frac{dF}{dt}=\nu(H-F)-k_c(N_0-H+F)F .$$

The derivative of the right side with respect to $F$ is $-[\nu+k_c(A+F)]$. A small deviation from balance therefore dies out at the rate $\nu+k_c(A+F)$. When the hydrogen content changes slowly on this scale, release balances recapture:

$$F=\frac{\nu R}{k_c(N_0-R)}=K\frac{R}{N_0-R},\qquad K\equiv\frac{\nu}{k_c}.$$

Here $R_0$ is the value after this short adjustment.

### Step 4. Slow loss

**Predict:** the free hydrogen obeys $F\propto R/(N_0-R)$. What power of this ratio controls the loss?

Two free atoms must meet, so the power is two. Differentiating the balance gives $dF/dR=KN_0/(N_0-R)^2$. When this is much less than one, $d(R+F)/dt$ may be replaced by $dR/dt$:

$$\boxed{\frac{dR}{dt}=-r\,\frac{R^2}{(N_0-R)^2}},\qquad r=2k_2\left(\frac{\nu}{k_c}\right)^2 .$$

The constant $r$ is a concentration per time.

### Step 5. Integrate

Separate the variables:

$$-\int_{R_0}^{R}\left(\frac{N_0^2}{R'^2}-\frac{2N_0}{R'}+1\right)dR'=rt .$$

**Predict:** what are the signs of the three terms after integration?

$$\boxed{\left[\frac{N_0^2}{R'}+2N_0\ln R'-R'\right]_{R_0}^{R}=rt}$$

The logarithm appears as the difference $\ln(R/R_0)$, so its argument is a pure number. With

$$G(\theta)=\frac1\theta+2\ln\theta-\theta$$

the same law reads $N_0[G(\theta)-G(\theta_0)]=rt$.

### Step 6. Find the activation energy

We need $k_2$ in terms of $D$. Put one hydrogen at the origin and let another react on reaching the distance $R_2$. Their relative diffusivity is $2D$. The steady profile that vanishes at $R_2$ and tends to $F$ far away is $F(1-R_2/\rho)$. The inward flow is

$$4\pi\rho^2(2D)\frac{d}{d\rho}\left[F\left(1-\frac{R_2}{\rho}\right)\right]=8\pi R_2DF .$$

Multiplying by $F$ counts each pair twice, so $k_2=4\pi R_2D$. For capture the boron is fixed, the relative diffusivity is $D$, and the partners differ. With capture radius $r_c$ this gives $k_c=4\pi r_cD$.

Let release have the barrier $E_b+E_m$, so $\nu=\nu_0e^{-(E_b+E_m)/k_BT}$. Then

$$K=\frac{\nu_0}{4\pi r_cD_0}e^{-E_b/k_BT},\qquad r=8\pi R_2DK^2 .$$

**Predict:** how many times does each energy enter $r$?

The factor $K^2$ brings $2E_b$, and $D$ brings $E_m$. With $\nu_0,D_0,r_c$ and $R_2$ independent of temperature,

$$\boxed{r\propto D\left(\frac{\nu}{k_c}\right)^2\propto e^{-(2E_b+E_m)/k_BT}} .$$

## Route 2: statistical mechanics and waiting times

This route starts from single pairs and from the occupation of sites.

### Step 1. Follow one pair under reverse bias

Divide the time $t$ into $m$ equal intervals. For large $m$, a pair survives one interval with probability $1-\nu t/m$, whatever its age.

**Predict:** what is its chance of surviving all of them?

$$\lim_{m\to\infty}\left(1-\frac{\nu t}{m}\right)^m=e^{-\nu t}.$$

No freed hydrogen returns, so the mean number of surviving pairs gives $R=R_0e^{-\nu t}$ again.

### Step 2. Fill the sites at zero bias

Let bound and free hydrogen share one chemical potential $\mu$, measured from the energy of a free rest site, and write $\lambda=e^{\mu/k_BT}$. A boron atom holds either no hydrogen or one. Its grand partition function is

$$\Xi=1+\lambda g e^{E_b/k_BT},$$

where the constant $g$ is the statistical weight of the bound state relative to one free site. For a density $M$ of free sites and $\lambda\ll1$, the free hydrogen is $F=M\lambda$.

**Predict:** what fraction of boron is passivated?

The mean occupation is $\lambda\,\partial\ln\Xi/\partial\lambda$. Define

$$K=N_se^{-E_b/k_BT},\qquad N_s=\frac Mg,\qquad x=\frac FK .$$

Then

$$\theta=\frac{x}{1+x},\qquad F=K\frac{\theta}{1-\theta}.$$

At equilibrium, detailed balance requires $\nu R=k_cAF$. Hence $K=\nu/k_c$, which is the constant of Route 1, now obtained from a binding energy and a site density.

### Step 3. Time the meeting of two hydrogen atoms

Place two free atoms in a sphere of relative positions with radius $L$ and volume $V=4\pi L^3/3$. They react at separation $R_2$, and the outer boundary reflects. The mean meeting time $\tau(\rho)$ from separation $\rho$ obeys

$$2D\,\frac{1}{\rho^2}\frac{d}{d\rho}\left(\rho^2\frac{d\tau}{d\rho}\right)=-1,\qquad \tau(R_2)=0,\qquad \tau'(L)=0 .$$

Its solution is

$$\tau=\frac{1}{2D}\left[\frac{L^3}{3}\left(\frac1{R_2}-\frac1\rho\right)+\frac{R_2^2-\rho^2}{6}\right].$$

**Predict:** does the starting separation matter when $L$ is large and $\rho$ is a fixed fraction of $L$?

It drops out: $\tau/V\to1/(8\pi R_2D)$. We use $1/\tau$ as the meeting rate of one pair. A volume $V$ with many free atoms contains $(FV)^2/2$ pairs. The number of meetings per volume and time is therefore $4\pi R_2DF^2$, and the hydrogen loss is twice this, $8\pi R_2DF^2$.

### Step 4. Use free hydrogen as the clock

Route 1 integrated over $R$. Here we integrate over $x$. From Step 2, $dR=N_0\,dx/(1+x)^2$. Keep the free hydrogen in the total as well, through $dF=K\,dx$:

$$\left[\frac{N_0}{(1+x)^2}+K\right]dx=-r x^2dt,\qquad r=8\pi R_2DK^2 .$$

**Predict:** which term may be dropped if the free hydrogen changes much less than the bound hydrogen?

The second. With $x_0=\theta_0/(1-\theta_0)$,

$$\frac{rt}{N_0}=\int_x^{x_0}\frac{dx'}{x'^2(1+x')^2}
=\left[\frac1{x'}+\frac1{1+x'}+2\ln\frac{x'}{1+x'}\right]_{x_0}^{x}.$$

Now insert $1/x=1/\theta-1$ and $1/(1+x)=1-\theta$. The constants cancel, and

$$\frac{rt}{N_0}=G(\theta)-G(\theta_0),$$

which is the boxed law of Route 1. The dropped term would add $(K/N_0)(1/x-1/x_0)$ to the right side.

### Step 5. Read off the energies

For temperature-independent $N_s$ and $R_2$, the product $DK^2$ gives the activation energy $2E_b+E_m$. With $k_c=4\pi r_cD$ from Route 1 and a temperature-independent $r_c$, the relation $\nu=k_cK$ gives $E_b+E_m$ for sweep-out.

## A worked model

Take boron at 10¹⁶ cm⁻³ with initial passivated fraction 0.9, at 400 K. The following parameters are assumed: $E_b=$ 0.8 eV, $E_m=$ 0.5 eV, $D_0=$ 10⁻³ cm²/s, $\nu_0=$ 10¹⁴ s⁻¹ and $R_2=$ 0.5 nm.

For $r_c$, the model takes the distance at which the Coulomb attraction of opposite unit charges equals $k_BT$:

$$r_c=\frac{e^2}{4\pi\varepsilon_r\varepsilon_0k_BT}.$$

The compiled static dielectric constant of silicon is 11.7 (300 K; Ioffe Institute). Using it at 400 K is an assumption. The result is $r_c=$ 3.57 nm, held fixed when the temperature changes. Matching the two routes requires $N_s=\nu_0/(4\pi r_cD_0)=$ 2.23 × 10²² cm⁻³.

**Predict:** which bias lets the passivated concentration halve sooner?

Under sweep-out the halving time is $\ln2/\nu$. At zero bias it is $N_0[G(\theta_0/2)-G(\theta_0)]/r$.

| Quantity | 400 K | 420 K |
|---|---:|---:|
| $\nu$ (s⁻¹) | 0.00418 | 0.0252 |
| $r$ (cm⁻³ s⁻¹) | 2.17 × 10⁹ | 3.95 × 10¹⁰ |
| Halving time, reverse bias (s) | 166 | 27.6 |
| Halving time, zero bias (s) | 8.06 × 10⁵ | 4.43 × 10⁴ |

At 400 K, retrapping lengthens the halving time by a factor of 4850.

### Check the approximations

At the start of the zero-bias decay at 400 K, three ratios should be small:

- fractional loss rate of $R$ over the capture rate $k_cA$: 8.7 × 10⁻⁶;
- molecular loss over recapture, $2k_2F/(k_cA)$: 0.0047;
- change of free over bound hydrogen, $dF/dR$: 0.019.

**Predict:** do these ratios grow or shrink as $R$ falls?

They shrink, because $F$ falls and $A$ rises. The term dropped in Route 2 would lengthen the first halving by a fraction 0.0012.

## Use the two laws together

**Predict:** you have Arrhenius slopes for both biases. How do you separate binding from migration?

Call the activation energies $E_\nu=E_b+E_m$ and $E_r=2E_b+E_m$. Then

$$E_b=E_r-E_\nu,\qquad E_m=2E_\nu-E_r .$$

In the model, $E_\nu=$ 1.30 eV and $E_r=$ 2.10 eV.

**Predict:** what happens to the two halving times if $N_0$ doubles at fixed $\theta_0$?

The sweep-out time stays the same, since $\nu$ does not contain $N_0$. The zero-bias time doubles, since it is proportional to $N_0/r$.

**Predict:** what form does the zero-bias decay take at late times?

As $\theta\to0$, $\theta G(\theta)\to1$. Therefore $R\to N_0^2/(rt)$: the tail follows an inverse power of time, and the starting value $R_0$ drops out.

## What each route assumes

**Both routes** assume uniform concentrations, one hydrogen per boron, stable molecules and no other hydrogen traps. Sweep-out requires that no freed hydrogen is recaptured. The zero-bias law requires that no hydrogen leaves the region and that the free part changes much less than the bound part. A single $R_2$, independent of $R$ and of temperature, stands for every charge exchange involved in forming H₂.

**Route 1** assumes mass-action rates, a release barrier $E_b+E_m$, and steady diffusion toward a reaction sphere. Its balance between release and recapture requires the hydrogen content to change slowly compared with the relaxation rate $\nu+k_c(A+F)$. Its activation energies require constant $\nu_0$, $D_0$, $r_c$ and $R_2$.

**Route 2** assumes memoryless release of independent pairs, a common chemical potential for bound and free hydrogen, and dilute occupation of the free sites. Its loss law uses the inverse mean meeting time as a pair's reaction rate, with the reaction radius much smaller than the size of the volume. Its activation energies require constant $N_s$, $D_0$ and $R_2$, and for sweep-out also constant $r_c$ and detailed balance.